**Premises.** Valleys are parabolic ellipsoids with principal masses $m_i$. The contact normal has direction cosines $l_i$ on a valley's axes. The planar barrier conserves transverse wavevector and transmits every electron moving towards the contact. At its top the band minimum of every valley lies $\Phi$ above the Fermi level, and occupation is Fermi–Dirac. The one-way current density, in magnitude and with two spins, is then

$$J=A\,T^2\,\frac{m_R}{m_0}\,G(\beta),\qquad m_R=\sum_{\rm valleys}\mu,\qquad \mu=\sqrt{l_1^2m_2m_3+l_2^2m_1m_3+l_3^2m_1m_2},$$

with $\beta=\Phi/k_BT$, $G=\int_0^\infty\ln(1+e^{-\beta-x})\,dx$ and $A=4\pi q m_0k_B^2/h^3=$ 120 A cm⁻² K⁻².

**Why a square root?** At fixed transverse wavevector, $v_n\,dk_n=dE/\hbar$, so the flux depends on the lowest energy reached by varying $k_n$. That minimum is a quadratic form in the two transverse components. With $W$ the inverse-mass tensor, its determinant is $\det W/W_{nn}$. The transverse integral therefore gives $\sqrt{W_{nn}/\det W}=\mu$.

**What do dimensions fix?** From $q$, $\hbar$, $k_BT$ and a mass $m$, a current density linear in $q$ must scale as $q\,m(k_BT)^2/\hbar^3$. Mass ratios, direction and $\beta$ remain free.

**One mass small or large.** Write $\mu^2=a_im_i+b_i$, with $b_i=l_i^2m_jm_k$ and $a_i=l_j^2m_k+l_k^2m_j$. For $a_i,b_i>0$ the terms are equal at $m_i^*=b_i/a_i$, and expanding the root gives

- $m_i\ll m_i^*$: $\mu\simeq\sqrt{b_i}\,(1+m_i/2m_i^*)$
- $m_i\gg m_i^*$: $\mu\simeq\sqrt{a_im_i}\,(1+m_i^*/2m_i)$

**The basal-plane contact.** Take a model with three assumed valleys, turned by 120° about the hexagonal $c$ axis, with axis 3 and the contact normal along $c$. Then $m_R=3\sqrt{m_1m_2}$, and $m_3$ drops out. Assumed masses $m_1=$ 0.6, $m_2=$ 0.3, $m_3=$ 0.35 (in $m_0$) give $m_R/m_0=$ 1.27 and $A^*=Am_R/m_0=$ 153 A cm⁻² K⁻².

**Tilted normal.** Let $\theta$ be the tilt from the $c$ axis and $\varphi$ its azimuth from a valley's axis 1. Then $\mu^2=P\cos^2\theta+Q\sin^2\theta$, with $P=m_1m_2$ and $Q=m_3(m_2\cos^2\varphi+m_1\sin^2\varphi)$.

- Small $\theta$: $\mu\simeq\sqrt P\,[1+\tfrac{\theta^2}{2}(Q/P-1)]$. Over the three valleys $\cos^2\varphi$ averages to ½, so
$$m_R\simeq3\sqrt{m_1m_2}\left[1+\frac{\theta^2}{2}\left(\frac{m_3(m_1+m_2)}{2m_1m_2}-1\right)\right].$$
- Small $\delta=\pi/2-\theta$: $\mu\simeq\sqrt Q\,[1+\tfrac{\delta^2}{2}(P/Q-1)]$.

The terms are equal at $\tan\theta=\sqrt{P/Q}$, which is 52.6° for the valley with $\varphi=0$. A tilt of 4° lowers the model's $m_R$ by 0.030 %. For $\varphi=0$ at this tilt, $m_3^*=m_1\cot^2\theta=$ 123 $m_0$.

**Barrier against temperature.** Expanding the logarithm for large $\beta$, and $G$ about $\beta=0$, gives

- $\beta\gg1$: $G\simeq e^{-\beta}(1-e^{-\beta}/4)$
- $\beta\ll1$: $G\simeq\pi^2/12-\beta\ln2$

The leading forms meet at $\beta=\ln(12/\pi^2)=$ 0.195. At 600 K this is a barrier of 10.1 meV.

Assume instead a barrier of half the compiled 4H-SiC gap, 3.26 eV (Deguchi 2016). Then $\beta=$ 31.5, and the untilted model contact emits $J\simeq A^*T^2e^{-\beta}=$ 1.12 × 10⁻⁶ A cm⁻².